**Sound speed of a carrier gas with dilute precursor**

The program tests $c(x)/c(0)=\sqrt{(1+ax)/((1+bx)(1+mx))}=1+Sx+Qx^2+\dots$, where $x$ is the precursor mole fraction, $m$ and $a$ are the relative differences in molar mass and in $C_p$, and $b$ is the difference in heat capacity divided by the carrier's $C_v$. It asserts that this form agrees with speeds obtained by following an isentrope of the statistical-mechanical entropy, for nitrogen and argon carriers, and it confirms $S$ and $Q$ by symbolic algebra. It also asserts that the quadratic inversion recovers $x$, that the estimated linear range matches the full curve, and that the wave equations with vibrational relaxation reach both limits and lie near the halfway point at $\omega\tau=1$. The virial integral is compared with its Gamma-function series. For 1% TiCl₄ in N₂ at 330 K the output gives $S=-3.354$, of which 14% comes from the heat-capacity ratio, and a speed drop of 11.9 m/s. Linear inversion reads 4.3% low there, and the linear drop is already 1% too large at $x=0.0022$. The relaxation figures rest on an assumed 100 collisions and are estimates.

## Numerical check

```python
"""Sound speed of a dilute precursor (2) in a carrier gas (1).

Result under test, for mole fraction x of precursor in an ideal gas:
  c(x)/c(0) = sqrt((1+a x)/((1+b x)(1+m x))) = 1 + S x + Q x^2 + ...
  m = (M2-M1)/M1, a = (Cp2-Cp1)/Cp1, b = (Cp2-Cp1)/Cv1
  S = -(m + (gamma1-1) a)/2,  Q = S^2/2 + (b^2+m^2-a^2)/4
M: molar mass, Cp and Cv: molar heat capacities, gamma = Cp/Cv.
Example: TiCl4 vapour in N2, with rough typical molecular parameters.
SI units inside the program; V is the molar volume.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

R, K_B, N_A = const.R, const.k, const.N_A
TORR = const.torr

# Inputs: carriers are (molar mass, Cv/R) with no active vibration
NITROGEN = (2 * 14.007e-3, 2.5)
ARGON = (39.95e-3, 1.5)
M_PRE = (47.867 + 4 * 35.45) * 1e-3
WAVENUMBERS = np.array([390.0, 110.0, 500.0, 140.0])   # rough, 1/cm
DEGENERACY = np.array([1, 2, 3, 3])
THETA = const.h * const.c * 100 * WAVENUMBERS / K_B
T0, P0, X0, FREQ = 330.0, 100 * TORR, 0.01, 40e3
OMEGA = 2 * np.pi * FREQ
# Rough Lennard-Jones parameters: diameter (m), well depth / k_B (K)
LJ_N2, LJ_PRE = (0.37e-9, 95.0), (0.55e-9, 450.0)
VISCOSITY, CONDUCTIVITY = 2.0e-5, 0.03                 # rough, carrier
COLLISIONS = 100.0        # assumed collisions per vibrational relaxation


def vibrational_cv(T):
    u = THETA / T
    return R * np.sum(DEGENERACY * u**2 * np.exp(u) / np.expm1(u)**2)


def coefficients(carrier, cp_pre):
    """Return a, b, m, S, Q of the result under test."""
    mass, cv_over_r = carrier
    cv1 = cv_over_r * R
    cp1 = cv1 + R
    a, b = (cp_pre - cp1) / cp1, (cp_pre - cp1) / cv1
    m = (M_PRE - mass) / mass
    S = -(m + (cp1 / cv1 - 1) * a) / 2
    Q = S**2 / 2 + (b**2 + m**2 - a**2) / 4
    return a, b, m, S, Q


def closed_ratio(x, coef):
    a, b, m = coef[:3]
    return np.sqrt((1 + a * x) / ((1 + b * x) * (1 + m * x)))


def carrier_speed(carrier, T):
    return np.sqrt((1 + 1 / carrier[1]) * R * T / carrier[0])


def invert(speed_ratio, coef):
    """Mole fraction from c(x)/c(0), positive root of the quadratic."""
    a, b, m = coef[:3]
    w = speed_ratio**2
    q2, q1, q0 = w * b * m, w * (b + m) - a, w - 1
    return (-q1 + np.sqrt(q1**2 - 4 * q2 * q0)) / (2 * q2)


GRID = np.geomspace(0.3, 100.0, 4000)      # distance / diameter
SHAPE = 4 * (GRID**-12 - GRID**-6)


def virial(T, sigma, eps):
    """Second virial coefficient and its temperature derivative."""
    u = SHAPE * eps / T
    boltz = np.exp(-u)
    scale = 2 * np.pi * N_A * sigma**3
    B = scale * (GRID[0]**3 / 3 + trapezoid((1 - boltz) * GRID**2, GRID))
    dB = -scale * trapezoid(boltz * u / T * GRID**2, GRID)
    return B, dB


LJ_CROSS = ((LJ_N2[0] + LJ_PRE[0]) / 2, np.sqrt(LJ_N2[1] * LJ_PRE[1]))


def mixture_virial(T, x):
    pairs = [((1 - x)**2, LJ_N2), (2 * x * (1 - x), LJ_CROSS),
             (x**2, LJ_PRE)]
    values = [(wt * np.array(virial(T, *lj))) for wt, lj in pairs]
    return sum(values)


def isentropic_speed(x, T, p, carrier, real_gas=False):
    """Speed from (dp/d rho) along a numerically followed isentrope."""
    def second_virial(temp):
        return mixture_virial(temp, x) if real_gas else (0.0, 0.0)

    def entropy(temp, V):          # composition constants drop out
        u = THETA / temp
        vib = np.sum(DEGENERACY * (u / np.expm1(u)
                                   - np.log(-np.expm1(-u))))
        B, dB = second_virial(temp)
        return (np.log(V) + (1 - x) * carrier[1] * np.log(temp)
                + x * (3 * np.log(temp) + vib) - (B + temp * dB) / V)

    def pressure(temp, V):
        return R * temp / V * (1 + second_virial(temp)[0] / V)

    B = second_virial(T)[0]
    V0 = (R * T + np.sqrt((R * T)**2 + 4 * p * R * T * B)) / (2 * p)
    s0, h = entropy(T, V0), 1e-4
    p_side = []
    for sign in (1, -1):
        V = V0 * np.exp(sign * h)
        temp = brentq(lambda t: entropy(t, V) - s0, 0.95 * T, 1.05 * T,
                      xtol=1e-11, rtol=1e-14)
        p_side.append(pressure(temp, V))
    dp_dlnV = (p_side[0] - p_side[1]) / (2 * h)
    mass = (1 - x) * carrier[0] + x * M_PRE
    return np.sqrt(-V0 * dp_dlnV / mass)


def plane_wave(x, p, tau, transport=True):
    """Phase speed and amplitude loss per period, N2 carrier.

    Unknowns: relative density, scaled velocity, relative temperature,
    relative vibrational temperature of the precursor; real wavevector.
    """
    mass = (1 - x) * NITROGEN[0] + x * M_PRE
    V = R * T0 / p
    cv_fast = (1 - x) * NITROGEN[1] * R + x * 3 * R
    k = OMEGA / carrier_speed(NITROGEN, T0)
    ka = k * np.sqrt(R * T0 / mass)
    visc = 4 / 3 * VISCOSITY * V / mass * k**2 if transport else 0.0
    heat = CONDUCTIVITY * V / cv_fast * k**2 if transport else 0.0
    g = x * vibrational_cv(T0) / cv_fast / tau
    matrix = np.array([
        [0, -1j * ka, 0, 0],
        [-1j * ka, -visc, -1j * ka, 0],
        [0, -1j * ka * R / cv_fast, -g - heat, g],
        [0, 0, 1 / tau, -1 / tau]], dtype=complex)
    ev = np.linalg.eigvals(matrix)
    mode = ev[np.argmax(ev.imag)]
    loss = 1 - np.exp(2 * np.pi * mode.real / mode.imag)
    return mode.imag / k, loss


cv_vib = vibrational_cv(T0)
cp_pre = 4 * R + cv_vib
coef = coefficients(NITROGEN, cp_pre)
coef_ar = coefficients(ARGON, cp_pre)
coef_frozen = coefficients(NITROGEN, 4 * R)
a, b, m, S, Q = coef
c0 = carrier_speed(NITROGEN, T0)

# Symbolic check of S and Q from the mixing rules
M1, M2, C1, C2, Rs, xs = sp.symbols("M1 M2 C1 C2 R x", positive=True)
C_mix = (1 - xs) * C1 + xs * C2
square = (C_mix / (C_mix - Rs) / ((1 - xs) * M1 + xs * M2)
          * M1 * (C1 - Rs) / C1)
g1 = sp.diff(square, xs).subs(xs, 0)
g2 = sp.diff(square, xs, 2).subs(xs, 0)
ms, a_s, b_s = (M2 - M1) / M1, (C2 - C1) / C1, (C2 - C1) / (C1 - Rs)
S_s = -(ms + (C1 / (C1 - Rs) - 1) * a_s) / 2
Q_s = S_s**2 / 2 + (b_s**2 + ms**2 - a_s**2) / 4
assert sp.simplify(g1 / 2 - S_s) == 0
assert sp.simplify(g2 / 4 - g1**2 / 8 - Q_s) == 0

# Closed form and slope against the isentrope, two carriers
numeric_slopes = []
for carrier, cf in ((NITROGEN, coef), (ARGON, coef_ar)):
    for x in (0.0, 0.01, 0.1, 0.5):
        direct = isentropic_speed(x, T0, P0, carrier)
        formula = carrier_speed(carrier, T0) * closed_ratio(x, cf)
        assert abs(direct / formula - 1) < 1e-7
    h = 2e-4
    f0, f1, f2 = [isentropic_speed(x, T0, P0, carrier)
                  for x in (0.0, h, 2 * h)]
    numeric_slopes.append((-3 * f0 + 4 * f1 - f2) / (2 * h * f0))
    assert abs(numeric_slopes[-1] - cf[3]) < 2e-4   # O(h^2) truncation

# Inversion of an independently computed speed
c_x = isentropic_speed(X0, T0, P0, NITROGEN)
x_exact = invert(c_x / c0, coef)
x_linear = (c_x / c0 - 1) / S
assert abs(x_exact - X0) < 1e-7

# Range of linearity: estimate from Q against the full curve
x_range_estimate = 0.01 * abs(S) / Q
x_range = brentq(lambda x: 1 - (closed_ratio(x, coef) - 1) / (S * x)
                 - 0.01, 1e-5, 0.05)
assert abs(x_range_estimate / x_range - 1) < 0.03   # cubic term left out

# Vibrational relaxation: both limits and the halfway point
c_relaxed = plane_wave(X0, P0, 1e-4 / OMEGA, False)[0]
c_frozen = plane_wave(X0, P0, 1e4 / OMEGA, False)[0]
c_half = plane_wave(X0, P0, 1 / OMEGA, False)[0]
assert abs(c_relaxed / c_x - 1) < 1e-6
assert abs(c_frozen / (c0 * closed_ratio(X0, coef_frozen)) - 1) < 1e-6
half_fraction = (c_frozen - c_half) / (c_frozen - c_relaxed)
assert abs(half_fraction - 0.5) < 0.05              # corrections of order x

# Relaxation time from an assumed number of collisions with N2
reduced_mass = NITROGEN[0] * M_PRE / (NITROGEN[0] + M_PRE) / N_A
v_rel = np.sqrt(8 * K_B * T0 / (np.pi * reduced_mass))
collision_rate = P0 / (K_B * T0) * np.pi * LJ_CROSS[0]**2 * v_rel
tau0 = COLLISIONS / collision_rate
p_half = P0 * OMEGA * tau0
pressure_rows = []
for p_torr in (100, 10, 1):
    p = p_torr * TORR
    tau = tau0 * P0 / p
    speed, loss = plane_wave(X0, p, tau)
    reference = plane_wave(0.0, p, tau)[0]
    pressure_rows.append((p_torr, OMEGA * tau,
                          invert(speed / reference, coef), loss))

# Virial integral against its Gamma-function series, and its derivative
sigma, eps = LJ_CROSS
B12, dB12 = virial(T0, sigma, eps)
B11 = virial(T0, *LJ_N2)[0]
j = np.arange(40)
series = -np.sum(2.0**(j + 0.5) / (4 * gamma_function(j + 1.0))
                 * gamma_function((2 * j - 1) / 4)
                 * (T0 / eps)**(-(2 * j + 1) / 4))
assert abs(B12 / (2 * np.pi * N_A * sigma**3 / 3 * series) - 1) < 1e-3
slope_B = (virial(T0 + 0.1, sigma, eps)[0]
           - virial(T0 - 0.1, sigma, eps)[0]) / 0.2
assert abs(slope_B / dB12 - 1) < 1e-3
low_p = isentropic_speed(X0, T0, P0 / 1000, NITROGEN, True)
assert abs(low_p / c_x - 1) < 1e-6

# Errors of the inferred mole fraction from neglected effects
c_real = isentropic_speed(X0, T0, P0, NITROGEN, True)
c_real0 = isentropic_speed(0.0, T0, P0, NITROGEN, True)
err_virial = invert(c_real / c_real0, coef) - X0
c_warm = isentropic_speed(X0, T0 + 1, P0, NITROGEN)
err_temp = invert(c_warm / c0, coef) - X0
err_flow = invert((c_x + 1.0) / c0, coef) - X0
err_frozen = invert(c_frozen / c0, coef) - X0
density = P0 * NITROGEN[0] / (R * T0)
wall_layer = np.sqrt(2 * VISCOSITY / density / OMEGA)
u_n2 = const.h * const.c * 2.3e5 / (K_B * T0)       # rough 2300 1/cm
cv_n2_vib = u_n2**2 * np.exp(u_n2) / np.expm1(u_n2)**2

print(f"temperature {T0:.0f} K, pressure {P0/TORR:.0f} Torr")
print(f"mole fraction x {X0}, frequency {FREQ/1e3:.0f} kHz")
print("rough wavenumbers (1/cm):", WAVENUMBERS, "degeneracy", DEGENERACY)
print(f"molar mass N2 {NITROGEN[0]*1e3:.3f} g/mol")
print(f"molar mass TiCl4 {M_PRE*1e3:.2f} g/mol")
print(f"Cp N2 {3.5*R:.3f} J/(mol K)")
print(f"Cp TiCl4 {cp_pre:.2f}, vibrational part {cv_vib:.2f} J/(mol K)")
print(f"N2: m {m:.4f}, a {a:.4f}, b {b:.4f}")
print(f"N2: mass part of S {-m/2:.4f}, heat part {S+m/2:.4f}")
print(f"N2: S {S:.4f}, from isentrope {numeric_slopes[0]:.4f}")
print(f"N2: Q {Q:.3f}, |S|/Q {abs(S)/Q:.4f}")
print(f"N2: heat share of S {100*(S+m/2)/S:.1f} %")
print(f"Ar: molar mass {ARGON[0]*1e3:.2f} g/mol")
print(f"Ar: m {coef_ar[2]:.4f}, a {coef_ar[0]:.4f}")
print(f"Ar: S {coef_ar[3]:.4f}, from isentrope {numeric_slopes[1]:.4f}")
print(f"Ar: heat share of S "
      f"{100*(coef_ar[3]+coef_ar[2]/2)/coef_ar[3]:.1f} %")
print(f"speed in pure N2 {c0:.3f} m/s")
print(f"speed at x {c_x:.3f} m/s, change {c_x-c0:.3f} m/s")
print(f"linear change {c0*S*X0:.3f} m/s")
print(f"x from linear inversion {x_linear:.6f}")
print(f"x from quadratic inversion {x_exact:.6f}")
print(f"x where linear drop is 1 % too large {x_range:.5f}")
print(f"same, estimated from S and Q {x_range_estimate:.5f}")
print("table: x, speed (m/s), linear speed (m/s), x from linear inversion")
for x in (0.001, 0.003, 0.01, 0.03, 0.1):
    ratio = closed_ratio(x, coef)
    print(f"  {x:.3f} {c0*ratio:.3f} {c0*(1+S*x):.3f} {(ratio-1)/S:.5f}")
print(f"S with frozen TiCl4 vibrations {coef_frozen[3]:.4f}")
print(f"x error if vibrations are frozen {err_frozen:.2e}")
print(f"relaxed fraction of speed shift at omega*tau=1 {half_fraction:.3f}")
print(f"assumed collisions per relaxation {COLLISIONS:.0f}")
print(f"collision rate {collision_rate:.2e} 1/s, tau {tau0*1e9:.0f} ns")
print(f"pressure where omega*tau=1: {p_half/TORR:.2f} Torr")
print("table: p (Torr), omega*tau, inferred x, amplitude loss per period")
for row in pressure_rows:
    print(f"  {row[0]} {row[1]:.4f} {row[2]:.6f} {row[3]:.4f}")
print(f"rough LJ N2: {LJ_N2[0]*1e9:.2f} nm, {LJ_N2[1]:.0f} K")
print(f"rough LJ TiCl4: {LJ_PRE[0]*1e9:.2f} nm, {LJ_PRE[1]:.0f} K")
print(f"virial B11 {B11*1e6:.1f}, B12 {B12*1e6:.1f} cm3/mol")
print(f"x error, nonideal gas {err_virial:.2e}")
print(f"x error, sample 1 K warmer {err_temp:.2e}")
print(f"x error, 1 m/s flow, one-way path {err_flow:.2e}")
print(f"rough viscosity {VISCOSITY:.1e} Pa s")
print(f"rough thermal conductivity {CONDUCTIVITY} W/(m K)")
print(f"viscous wall layer {wall_layer*1e6:.1f} um")
print(f"neglected N2 vibrational Cv/R {cv_n2_vib:.4f}")
print("all tests passed")
```

Running it gives:

```
temperature 330 K, pressure 100 Torr
mole fraction x 0.01, frequency 40 kHz
rough wavenumbers (1/cm): [390. 110. 500. 140.] degeneracy [1 2 3 3]
molar mass N2 28.014 g/mol
molar mass TiCl4 189.67 g/mol
Cp N2 29.101 J/(mol K)
Cp TiCl4 97.36, vibrational part 64.10 J/(mol K)
N2: m 5.7704, a 2.3456, b 3.2838
N2: mass part of S -2.8852, heat part -0.4691
N2: S -3.3543, from isentrope -3.3543
N2: Q 15.271, |S|/Q 0.2197
N2: heat share of S 14.0 %
Ar: molar mass 39.95 g/mol
Ar: m 3.7476, a 3.6838
Ar: S -3.1018, from isentrope -3.1017
Ar: heat share of S 39.6 %
speed in pure N2 370.297 m/s
speed at x 358.415 m/s, change -11.882 m/s
linear change -12.421 m/s
x from linear inversion 0.009566
x from quadratic inversion 0.010000
x where linear drop is 1 % too large 0.00222
same, estimated from S and Q 0.00220
table: x, speed (m/s), linear speed (m/s), x from linear inversion
  0.001 369.061 369.055 0.00100
  0.003 366.621 366.571 0.00296
  0.010 358.415 357.876 0.00957
  0.030 337.477 333.034 0.02642
  0.100 284.265 246.087 0.06926
S with frozen TiCl4 vibrations -2.9138
x error if vibrations are frozen -1.34e-03
relaxed fraction of speed shift at omega*tau=1 0.529
assumed collisions per relaxation 100
collision rate 1.04e+09 1/s, tau 96 ns
pressure where omega*tau=1: 2.41 Torr
table: p (Torr), omega*tau, inferred x, amplitude loss per period
  100 0.0241 0.009999 0.0022
  10 0.2415 0.009937 0.0214
  1 2.4149 0.008913 0.1560
rough LJ N2: 0.37 nm, 95 K
rough LJ TiCl4: 0.55 nm, 450 K
virial B11 0.8, B12 -129.8 cm3/mol
x error, nonideal gas 2.76e-06
x error, sample 1 K warmer -4.75e-04
x error, 1 m/s flow, one-way path -8.76e-04
rough viscosity 2.0e-05 Pa s
rough thermal conductivity 0.03 W/(m K)
viscous wall layer 34.2 um
neglected N2 vibrational Cv/R 0.0044
all tests passed
```
